# Thermal phonon-sideband weights and detailed balance for a linearly coupled defect

At 300 K, a defect coupled to one 35 meV vibration with Huang-Rhys factor 2.7 has weight 0.1500 for emission of one phonon and 0.0387 for absorption of one. Their ratio is 0.258. For two phonons the weights are 0.1873 and 0.0125, with ratio 0.0667, the square of 0.258. The weights themselves follow no such power law, so the regularity of the ratios needs a reason. It is detailed balance, which takes this simple form within one spectrum because the vibration starts in thermal equilibrium, is harmonic with the same frequency in both electronic states, and does not modulate the electronic matrix element. It follows from the formula derived here.

## Result to implement

Let \(p\) be the final minus the initial vibrational quantum number, so that \(p>0\) means net phonon emission. With

\[
\theta=\frac{\hbar\omega}{kT},\qquad x=e^{-\theta},\qquad
n=\frac{1}{e^\theta-1}=\frac{x}{1-x},\qquad z=2S\sqrt{n(n+1)},
\]

the weights are, for every integer \(p\),

\[
W_p=e^{-S(2n+1)}\left(\frac{n+1}{n}\right)^{p/2}I_{|p|}(z),
\qquad W_{-p}=e^{-p\theta}W_p. \tag{1}
\]

Here \(I_p\) is the modified Bessel function of the first kind. In luminescence the photon energy is \(E_0-p\hbar\omega\), and in optical absorption it is \(E_0+p\hbar\omega\), where \(E_0\) is the zero-phonon energy. The weights contain the vibrational overlaps and thermal populations, but not the dependence of the optical rate on photon energy.

## Model and definition

Four assumptions enter. The vibration is harmonic; its frequency is the same in both electronic states; the electronic matrix element does not depend on the vibrational coordinate (the Condon approximation); and the vibration is in thermal equilibrium in the initial electronic state. For luminescence, the last condition requires vibrational relaxation in the excited state to be fast compared with its decay.

Measure vibrational energies in units of \(\hbar\omega\) and drop the common zero-point energy. In the final state the coupling adds a linear force \(g(a+a^\dagger)\), with \(g\) real. Completing the square gives

\[
a^\dagger a+g(a+a^\dagger)=(a^\dagger+g)(a+g)-g^2 .
\]

The constant \(-g^2\) lowers the final ladder and is absorbed into \(E_0\). The Hamiltonians left are

\[
H_i=a^\dagger a,\qquad H_f=(a^\dagger+g)(a+g),\qquad S=g^2 .
\]

\(S\hbar\omega\) is the relaxation energy: the ground vibrational state of \(H_i\) has mean energy \(\langle0|H_f|0\rangle=g^2\) above the lowest level of \(H_f\).

Define \(D(\alpha)=\exp(\alpha a^\dagger-\alpha^*a)\) and \(D=D(g)\). Since \([a,a^\dagger-a]=1\),

\[
\frac{d}{ds}\left[e^{-s(a^\dagger-a)}\,a\,e^{s(a^\dagger-a)}\right]=1,
\]

so \(D^\dagger aD=a+g\). Therefore \(H_f=D^\dagger H_iD\). Its eigenvalues are \(m=0,1,2,\ldots\), and its eigenstates are \(|m;f\rangle=D^\dagger|m\rangle\). The squared overlaps and the weights are

\[
F_{mn'}=|\langle m|D|n'\rangle|^2,\qquad
W_p=\sum_{n'}P_{n'}F_{n'+p,n'},\qquad P_{n'}=(1-x)x^{n'}, \tag{2}
\]

where terms with \(n'+p<0\) are absent.

## The generating function

With \(\tau=\omega t\), consider the thermal average

\[
G(\tau)=\left\langle e^{iH_i\tau}e^{-iH_f\tau}\right\rangle .
\]

Inserting the complete set of final states gives a factor \(e^{in'\tau}e^{-im\tau}\) with each \(P_{n'}F_{mn'}\). Hence

\[
G(\tau)=\sum_pW_pe^{-ip\tau}. \tag{3}
\]

The weights are the Fourier coefficients of \(G\). To evaluate it, write \(e^{-iH_f\tau}=D^\dagger e^{-iH_i\tau}D\), so that

\[
G(\tau)=\left\langle\left(e^{iH_i\tau}D^\dagger e^{-iH_i\tau}\right)D\right\rangle .
\]

Under \(H_i\), \(a\to ae^{-i\tau}\) and \(a^\dagger\to a^\dagger e^{i\tau}\). Since \(D^\dagger=D(-g)\), the bracketed operator is \(D(-ge^{i\tau})\).

Two displacements are combined as follows. If \([A,B]\) is a number, then \(R(s)=e^{sA}e^{sB}\) obeys

\[
R'(s)=\left(A+e^{sA}Be^{-sA}\right)R=\left(A+B+s[A,B]\right)R .
\]

Integration from 0 to 1 gives \(e^Ae^B=e^{A+B}e^{[A,B]/2}\). For displacements, \([\alpha a^\dagger-\alpha^*a,\ \beta a^\dagger-\beta^*a]=\alpha\beta^*-\alpha^*\beta\), hence

\[
D(\alpha)D(\beta)=e^{(\alpha\beta^*-\alpha^*\beta)/2}D(\alpha+\beta).
\]

Set \(\alpha=-ge^{i\tau}\) and \(\beta=g\). The exponent of the phase is \((-Se^{i\tau}+Se^{-i\tau})/2=-iS\sin\tau\), and

\[
G(\tau)=e^{-iS\sin\tau}\langle D(\gamma)\rangle,\qquad
\gamma=g(1-e^{i\tau}),\qquad |\gamma|^2=2S(1-\cos\tau). \tag{4}
\]

## The thermal average

The same identity, with \(A=\gamma a^\dagger\), \(B=-\gamma^*a\) and \([A,B]=|\gamma|^2\), gives

\[
D(\gamma)=e^{-|\gamma|^2/2}e^{\gamma a^\dagger}e^{-\gamma^*a}.
\]

Expand both exponentials. A thermal average contains diagonal elements alone, so the powers of \(a^\dagger\) and \(a\) must match:

\[
\langle D(\gamma)\rangle=e^{-|\gamma|^2/2}
\sum_{k=0}^{\infty}\frac{(-|\gamma|^2)^k}{(k!)^2}\langle a^{\dagger k}a^k\rangle .
\]

In the state \(|n'\rangle\) the last average is \(n'!/(n'-k)!\). Differentiating the geometric series \(k\) times yields

\[
\langle a^{\dagger k}a^k\rangle
=(1-x)\,x^k\frac{d^k}{dx^k}\frac{1}{1-x}
=k!\left(\frac{x}{1-x}\right)^k=k!\,n^k .
\]

The sums may be interchanged, because the corresponding sum of absolute values is \(\exp(n|\gamma|^2)\), which is finite. What remains is an exponential series:

\[
\langle D(\gamma)\rangle=e^{-|\gamma|^2/2}e^{-n|\gamma|^2}
=\exp\left[-S(2n+1)(1-\cos\tau)\right].
\]

Insert this in (4) and write the cosine and sine as exponentials. The coefficient of \(e^{-i\tau}\) is \([S(2n+1)+S]/2=S(n+1)\), and that of \(e^{i\tau}\) is \([S(2n+1)-S]/2=Sn\). Thus

\[
G(\tau)=\exp\left[-S(2n+1)+S(n+1)e^{-i\tau}+Sne^{i\tau}\right]. \tag{5}
\]

## From the exponential to Bessel functions

Expanding the two oscillating exponentials gives

\[
G(\tau)=e^{-S(2n+1)}\sum_{j,l\ge0}
\frac{[S(n+1)]^j}{j!}\frac{(Sn)^l}{l!}e^{-i(j-l)\tau}. \tag{6}
\]

So \(p=j-l\) is distributed as the difference of two independent Poisson counts, with means \(S(n+1)\) and \(Sn\). The separate counts are a device for calculation; the change of quantum number fixes their difference alone.

For \(p\ge0\), put \(j=l+p\):

\[
W_p=e^{-S(2n+1)}[S(n+1)]^p
\sum_{l=0}^{\infty}\frac{[S^2n(n+1)]^l}{l!(l+p)!}.
\]

Compare this with

\[
I_p(z)=\sum_{l=0}^{\infty}\frac{(z/2)^{2l+p}}{l!(l+p)!},
\qquad \frac z2=S\sqrt{n(n+1)}.
\]

The sum equals \((z/2)^{-p}I_p(z)\), and the remaining prefactor is

\[
\left[\frac{S(n+1)}{S\sqrt{n(n+1)}}\right]^p=\left(\frac{n+1}{n}\right)^{p/2}.
\]

For \(p=-r<0\), put \(l=j+r\). The prefactor is then \((Sn)^r(z/2)^{-r}=[n/(n+1)]^{r/2}\), multiplying \(I_r(z)\). Both cases are contained in (1).

Setting \(\tau=0\) in (5) gives \(\sum_pW_p=1\). The difference of independent Poisson counts has mean \(S(n+1)-Sn=S\) and variance \(S(n+1)+Sn=S(2n+1)\). In this model heating broadens the distribution but leaves its mean fixed.

## Why the balance holds

From (1), the Bessel factors for \(p\) and \(-p\) are equal, so

\[
\frac{W_{-p}}{W_p}=\left(\frac{n}{n+1}\right)^p=x^p=e^{-p\hbar\omega/kT}.
\]

A second proof uses no Bessel function and shows which assumptions matter. Let \(\Pi=(-1)^{a^\dagger a}\). It reverses the sign of \(a\), so \(D^\dagger=D(-g)=\Pi D\Pi\). The matrix elements of \(D\) are real, hence

\[
\langle n'|D|m\rangle=\langle m|D^\dagger|n'\rangle
=(-1)^{m+n'}\langle m|D|n'\rangle,
\]

and \(F_{mn'}=F_{n'm}\). For \(p>0\), using \(P_{n'+p}=x^pP_{n'}\),

\[
W_{-p}=\sum_{n'\ge0}P_{n'+p}F_{n',n'+p}
=x^p\sum_{n'\ge0}P_{n'}F_{n'+p,n'}=x^pW_p .
\]

The proof needs symmetric overlaps and Boltzmann populations. To see the second condition at work, replace the populations by a Poisson distribution with the same mean, \(n=0.3481\). Then

\[
\frac{P_{n'+3}}{P_{n'}}=\frac{n^3}{(n'+1)(n'+2)(n'+3)}\le\frac{n^3}{6}=0.0070 ,
\]

so \(W_{-3}/W_3\) cannot exceed 0.0070. The computed value is 0.0063, against 0.0172 for the thermal start. The mean occupation alone does not secure detailed balance.

The reverse electronic transition, started in equilibrium in state \(f\), has squared overlaps \(|\langle m|D^\dagger|n'\rangle|^2=F_{mn'}\), hence the same \(W_p\). This makes the weights in luminescence and optical absorption mirror images about \(E_0\). It also applies to a nonradiative transition between two bound levels separated by \(p\hbar\omega\), with constant coupling. The downward step emits \(p\) phonons and carries \(W_p\); the upward step absorbs them and carries \(W_{-p}\). Per pair of electronic states, the upward rate is therefore \(e^{-p\theta}\) times the downward rate.

## Cold and hot limits

As \(T\to0\), \(n\to0\). For \(p\ge0\) the term \(l=0\) in (6) survives, and for \(p=-r<0\) the leading term has \(j=0\):

\[
W_p\to e^{-S}\frac{S^p}{p!},\qquad
W_{-r}\simeq e^{-S}\frac{(Sn)^r}{r!}\to0 .
\]

At 77 K, \(n=0.00515\), and the second expression gives \(W_{-1}\simeq0.0672\times2.7\times0.00515=0.00093\), in agreement with the full formula to the digits shown.

At high temperature, let \(\sigma^2=S(2n+1)\) be large with \(S\) fixed. The important values of \(\tau\) are then of order \(1/\sigma\), and

\[
\ln G=-iS\sin\tau-\sigma^2(1-\cos\tau)\simeq-iS\tau-\tfrac12\sigma^2\tau^2 .
\]

Fourier inversion gives the Gaussian

\[
W_p\simeq\frac{1}{\sqrt{2\pi\sigma^2}}\exp\left[-\frac{(p-S)^2}{2\sigma^2}\right].
\]

Its sideband ratio is \(\exp(-2pS/\sigma^2)=\exp[-2p/(2n+1)]=\exp[-2p\tanh(\theta/2)]\). This tends to \(e^{-p\theta}\) for small \(\theta\) at fixed \(p\), but differs from it at finite \(\theta\). At 300 K in the example, the Gaussian ratio for \(p=1\) is \(\exp(-2/1.6963)=0.308\), which is 19% above the correct 0.258. Code that must respect detailed balance at such temperatures should keep the Bessel form.

## Evaluation in code

The direct product in (1) can overflow when \(z\) is large. With the scaled function \(\widetilde I_p(z)=e^{-z}I_p(z)\), use

\[
W_p=\exp\left[-S\left(\sqrt{n+1}-\sqrt n\right)^2+\frac{p\theta}{2}\right]\widetilde I_{|p|}(z).
\]

This follows from \(z-S(2n+1)=-S(\sqrt{n+1}-\sqrt n)^2\) and \((n+1)/n=e^\theta\). Compute \(p\ge0\) first and obtain the negative side from \(W_{-p}=e^{-p\theta}W_p\). At temperatures of a few kelvin, the factor \(e^{p\theta/2}\) becomes huge while the Bessel function can underflow to zero. In the example at 2 K, double precision then returns zero for \(p=7\), whose weight is 0.0139, and for \(p=8\) the exponential overflows and the product is not a number. The Poisson sum (6) avoids that product. The range of \(p\) should at least make the sum of the weights 1 and their mean \(S\) to the accuracy required; higher moments and the far tail can need a wider range.

## Worked example

The inputs are \(E_0=1.35\) eV, \(\hbar\omega=35\) meV, \(S=2.7\) and \(T=300\) K. With \(kT=25.852\) meV,

\[
\theta=\frac{35}{25.852}=1.3539,\qquad n=0.3481,\qquad
z=2(2.7)\sqrt{0.3481\times1.3481}=3.70 .
\]

The two Poisson means are \(2.7\times1.3481=3.640\) and \(2.7\times0.3481=0.940\). Their difference is 2.70 and their sum 4.58, so the rms width is \(35\sqrt{4.58}=74.9\) meV.

For \(p=\pm1\), the common factor \(e^{-4.58}I_1(3.70)\) is 0.0762. Multiplication by \(e^{\pm\theta/2}\), that is by 1.968 or 0.508, gives \(W_1=0.150\) and \(W_{-1}=0.0387\). In luminescence these lines lie at 942.8 and 895.2 nm. The largest weight, 0.187, belongs to \(p=2\) at 968.6 nm.

The weights were also computed from definition (2), by diagonalizing both Hamiltonians in 180 oscillator states. For \(S=0.5\), 2.7 and 6, at 300 and 600 K and for \(p\) from \(-8\) to 12, the largest difference relative to (1) was \(2.5\times10^{-13}\). The numerical output is printed below.

## The line at zero net exchange

The weight \(W_0=0.0896\) should not be used as the sharp zero-phonon fraction of a crystal. It is the product of \(e^{-S(2n+1)}=0.0103\) and \(I_0(3.70)=8.7\). The Bessel factor collects the terms with \(j=l>0\) in (6), which return to \(E_0\) because there is a single phonon energy.

Now share \(S\) equally among \(N\) independent modes of the same energy. The probability of no net exchange in any mode is

\[
\left[e^{-S(2n+1)/N}I_0(z/N)\right]^N
\simeq e^{-S(2n+1)}\exp\left(\frac{z^2}{4N}\right)\to e^{-S(2n+1)},
\]

because \(I_0(u)=1+u^2/4+\cdots\). For \(N=1000\) the overlap calculation gives 0.01029, against the limit 0.01025. With exactly equal energies, exchanges that cancel between modes still return to \(E_0\), so the line there keeps the weight \(W_0\). When the energies are spread over a continuous band, those exchanges form a background instead, and the sharp fraction tends to \(\exp[-\sum_kS_k(2n_k+1)]\) when \(\sum_kS_k^2n_k(n_k+1)\) is small, because \(\ln I_0(z_k)\le z_k^2/4=S_k^2n_k(n_k+1)\).

The two quantities respond differently to heating. Between 77, 300 and 600 K, \(W_0\) goes from 0.068 to 0.090 and 0.092, while \(e^{-S(2n+1)}\) falls from 0.065 to 0.010 and 0.00025.

Detailed balance survives the change to many modes. A set of changes \(p_k\) and its reverse have weights in the ratio \(\prod_ke^{-p_k\hbar\omega_k/kT}=e^{-\varepsilon/kT}\), where \(\varepsilon=\sum_kp_k\hbar\omega_k\). Summing over all sets with the same \(\varepsilon\) keeps this factor.

## Use for a real defect

The inputs are rough values in the regime of the negative silicon vacancy in 4H-SiC, a near-infrared emitter. The single-mode assumption strongly affects the sharp line. Spreading \(S\) evenly over a band from 20 to 50 meV gives a sharp fraction of 0.0078, compared with \(W_0=0.0896\) in the single-mode model. The single initial electronic level is also doubtful at 300 K: a doubly degenerate level about 20 meV higher, again a rough value, would have 0.92 times the population of the lower level. The example therefore illustrates the weights and does not predict the spectrum of this defect.

Measured photon rates need a further correction. For a fixed dipole, and with the refractive index taken as constant, the spontaneous rate varies as the cube of the photon energy. The ratio of the \(p=-1\) to the \(p=1\) rate is then

\[
0.2582\left(\frac{1.385}{1.315}\right)^3=0.2582\times1.168=0.302 .
\]

Reading 0.302 as a bare Boltzmann factor would give 339 K instead of 300 K. Divide out the cubic factor before extracting a temperature.

Three other changes were made one at a time, each compared with \(W_{-1}/W_1=0.258\):

- A final-state frequency 5% higher, at fixed displacement of the minimum, gives 0.269.
- A Morse well 7 eV deep, expanded to fourth order and with the linear force held fixed, gives 0.248 or 0.273 for the two signs of the anharmonicity.
- A dipole that varies linearly by 5% over the relaxation distance gives 0.249 for the sign computed.

These shifts are 4 to 6% of the ideal ratio. They are sizes for assumed perturbations, not error bounds for the silicon vacancy.

## Calculated quantities

```
INPUTS (rough, regime of the silicon vacancy in 4H-SiC)
zero-phonon energy = 1.35 eV
phonon energy = 35.0 meV
Huang-Rhys factor S = 2.70; temperature = 300 K
INTERMEDIATE VALUES
kT = 25.852 meV; phonon energy/kT = 1.3539
mean occupation n = 0.3481; 2n+1 = 1.6963
Bessel argument = 3.6995
Poisson means: emitted 3.6400, absorbed 0.9400
relaxation energy = 94.5 meV
sum of weights = 1.00000000; mean p = 2.70000
variance of p = 4.58000
rms width of spectrum = 74.90 meV
WEIGHTS: p, wavelength (nm), Bessel W_p, overlap W_p
 -3    852.1 0.003139 0.003139
 -2    873.1 0.012492 0.012492
 -1    895.2 0.038733 0.038733
  0    918.4 0.089577 0.089577
  1    942.8 0.149986 0.149986
  2    968.6 0.187311 0.187311
  3    995.9 0.182264 0.182264
  4   1024.7 0.143639 0.143639
  5   1055.2 0.094556 0.094556
  6   1087.6 0.053264 0.053264
  7   1122.0 0.026168 0.026168
BALANCE: p, overlap W(-p)/W(p), exp(-p*phonon/kT)
  1 0.258241 0.258241
  2 0.066689 0.066689
  3 0.017222 0.017222
  4 0.004447 0.004447
non-thermal start, same n: W(-3)/W(3) = 0.006348
TEMPERATURE: T (K), n, W(-1), W(0), W(1), exp[-S(2n+1)]
   77 0.00515 0.00093 0.06785 0.18076 0.06536
  300 0.34815 0.03873 0.08958 0.14999 0.01025
  600 1.03324 0.06141 0.09226 0.12084 0.00025
NEGLECTED EFFECTS at the example temperature
ideal W(-1)/W(1) = 0.2582
cubic photon-energy factor on this ratio = 1.1683
false temperature if factor is ignored = 339.0 K
ratio, final mode 5% stiffer in frequency = 0.2687; W(0) = 0.0865
ratio, anharmonic well 7 eV deep, two signs = 0.2478, 0.2730
ratio, dipole varying 5% over relaxation = 0.2486
sharp line, S shared by 1000 equal modes = 0.01029
sharp line, band 20-50 meV = 0.00779
second level 20 meV up, degeneracy 2: population ratio = 0.923
LARGEST TEST ERRORS
weights (relative) = 2.5e-13; balance (relative) = 8.0e-15
correlation function (absolute) = 2.3e-15
```
